**Moire period and rotation of a twisted, misfitting film**

The program tests the magnification $m/\sqrt{\varepsilon^2+2m(1-\cos\theta)}$ and the rotation $\tan\varphi=\sin\theta/(\cos\theta-m)$, taken modulo 180°. Here $\varepsilon$ is the in-plane misfit relative to the substrate, $m=1+\varepsilon$, $\theta$ is the film twist, small and measured from the nearest orientation with parallel lattice rows, and $\varphi$ is the pattern rotation from the substrate. It asserts agreement with Fourier peaks found from explicitly placed film atoms, for smaller and larger films, and with common sites found by direct search in two commensurate cases. It also asserts the angular gain by finite differences, the limiting cases, the fringe direction of one row family under anisotropic misfit, and an unchanged peak when atoms are displaced according to registry. That last result is built into the model, because the displacement depends on registry alone. For a rough CoSi₂/Si(111) misfit of −1.2 % and a twist of 0.1°, the output gives a moire translation of 31.29 nm and a rotation of 8.28°. Reversing the sign of the misfit gives −8.27°. With the twist held fixed, a misfit frozen in at growth raises the rotation to 11.8°, and a misfit anisotropy of 0.1 percentage point, with one strain axis along a row normal, spreads the three row families from 6.6° to 11.0°.

## Numerical check

```python
"""
Moire pattern of a film lattice on a substrate lattice.
The film is the substrate lattice scaled by m = 1 + misfit and turned by twist t,
which is small and measured from the nearest orientation with parallel rows.
Result under test:
  period / substrate spacing = m / sqrt(misfit^2 + 2 m (1 - cos t))
  tan(pattern rotation) = sin t / (cos t - m), modulo 180 degrees
Rotation is measured from the substrate, anticlockwise positive.
Lengths are in nm, angles in radians inside functions unless named _deg.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import minimize


def magnification(m, t):
    return m / np.sqrt((m - 1)**2 + 2 * m * (1 - np.cos(t)))


def rotation_deg(m, t):
    return np.degrees(np.arctan2(np.sin(t), np.cos(t) - m))


def wrap(angle_deg, period_deg):
    return (angle_deg + period_deg / 2) % period_deg - period_deg / 2


def turn(t):
    return np.array([[np.cos(t), -np.sin(t)], [np.sin(t), np.cos(t)]])


a_si = physical_constants["lattice parameter of silicon"][0] * 1e9
a_surf = a_si / np.sqrt(2)          # shortest translation in Si(111)
d_row = a_surf * np.sqrt(3) / 2     # spacing of the densest surface rows
d_220 = a_si / np.sqrt(8)           # {220} planes normal to (111)
cell = a_surf * np.array([[np.sqrt(3) / 2, 0.5], [0.0, 1.0]])
recip = 2 * np.pi * np.linalg.inv(cell).T
waves = np.vstack([recip, recip[0] + recip[1]])   # at 0, 120, 60 degrees


def measured_peak(deform, centre_deg=0.0, gain=0.0):
    """Locate the slow Fourier peak of the registry of explicit film atoms.

    gain > 0 moves each atom up the gradient of the registry function.
    Returns period, direction in degrees, second-harmonic ratio, largest shift.
    """
    sigma, radius = 22.0, 100.0
    n = np.arange(-320, 321)
    i, j = np.meshgrid(n, n)
    sites = np.column_stack([i.ravel(), j.ravel()]) @ cell @ deform.T
    r2 = np.sum(sites**2, axis=1)
    keep = r2 < radius**2
    sites, r2 = sites[keep], r2[keep]
    shift = -gain * np.sin(sites @ waves.T) @ waves
    registry = np.cos((sites + shift) @ waves.T).sum(axis=1)
    window = np.exp(-r2 / (2 * sigma**2))
    signal = registry * window / window.sum()

    def amplitude(k):
        return abs(np.sum(signal * np.exp(-1j * (sites @ k))))

    best, start = -1.0, None
    for size in np.arange(0.15, 0.34, 0.03):
        for ang in np.radians(centre_deg + np.arange(-30, 31, 10)):
            k = size * np.array([np.cos(ang), np.sin(ang)])
            value = amplitude(k)
            if value > best:
                best, start = value, k
    simplex = start + np.array([[0, 0], [0.01, 0], [0, 0.01]])
    fit = minimize(lambda k: -amplitude(k), start, method="Nelder-Mead",
                   options={"initial_simplex": simplex, "xatol": 1e-6,
                            "fatol": 1e-12, "maxiter": 200})
    k = fit.x
    return (2 * np.pi / np.linalg.norm(k), np.degrees(np.arctan2(k[1], k[0])),
            amplitude(2 * k) / amplitude(k),
            np.max(np.linalg.norm(shift, axis=1)))


misfit, twist_deg = -0.012, 0.1
m, t = 1 + misfit, np.radians(twist_deg)
phi = rotation_deg(m, t)
mag = magnification(m, t)

# Explicit atoms: smaller film, then larger film
small = measured_peak(m * turn(t))
m_big = 1 - misfit
phi_big = wrap(rotation_deg(m_big, t), 180)
big = measured_peak(m_big * turn(t))
for found, scale, angle in ((small, m, phi), (big, m_big, phi_big)):
    assert abs(found[0] / (d_row * magnification(scale, t)) - 1) < 1e-3
    assert abs(found[1] - angle) < 0.02
assert small[1] > 0 > big[1]
assert 8.0 < abs(phi) < 8.5 and 8.0 < abs(phi_big) < 8.5

# Atoms displaced towards better registry: same peak, new harmonics
relaxed = measured_peak(m * turn(t), gain=0.0006)
assert abs(relaxed[0] / small[0] - 1) < 1e-3
assert abs(relaxed[1] - small[1]) < 0.02
assert small[2] < 1e-3 and relaxed[2] > 0.02

# Exact common sites of commensurate lattices, found by brute force
w = np.exp(1j * np.pi / 3)
v1, v2 = 12 + 3 * w, 11 + 3 * w
n = np.arange(-20, 21)
i, j = np.meshgrid(n, n)
commensurate = []
for start, end in ((v2, v1), (v1, v2)):
    scale, angle = abs(end / start), np.angle(end / start)
    film = (scale * np.exp(1j * angle) * (i + j * w)).ravel()
    c2 = film.imag / w.imag
    c1 = film.real - c2 * w.real
    common = (abs(c1 - np.round(c1)) < 1e-9) & (abs(c2 - np.round(c2)) < 1e-9)
    common &= abs(film) > 1e-6
    sites = film[common]
    shortest = sites[np.argmin(abs(sites))]
    assert abs(abs(shortest) - magnification(scale, angle)) < 1e-8
    difference = np.degrees(np.angle(shortest)) - rotation_deg(scale, angle)
    assert abs(wrap(difference, 60)) < 1e-7
    commensurate.append((scale - 1, np.degrees(angle), abs(shortest)))

# Angular gain and limiting cases
gain = (1 - m * np.cos(t)) / (1 + m**2 - 2 * m * np.cos(t))
h = 1e-6
slope = np.radians(rotation_deg(m, t + h) - rotation_deg(m, t - h)) / (2 * h)
assert abs(slope / gain - 1) < 1e-6
phi_approx = np.degrees(np.arctan(t / abs(misfit)))
period_approx = a_surf / np.hypot(misfit, t)
assert abs(phi_approx - phi) < 0.01
assert abs(period_approx / (a_surf * mag) - 1) < 0.02
assert abs(rotation_deg(m, 0.0)) < 1e-12
phi_twist = rotation_deg(1.0, t)
period_twist = a_surf * magnification(1.0, t)
assert abs(phi_twist - (90 + twist_deg / 2)) < 1e-6
assert abs(period_twist * 2 * np.sin(t / 2) / a_surf - 1) < 1e-6

# Neglected effects for the same example
relax_fraction = 0.8
phi_partial = rotation_deg(1 + relax_fraction * misfit, t)
alpha_film, alpha_si, delta_temp = 10e-6, 3.6e-6, 580.0   # rough inputs
m_growth = m * (1 + alpha_film * delta_temp) / (1 + alpha_si * delta_temp)
phi_growth = rotation_deg(m_growth, t)
period_growth = a_surf * magnification(m_growth, t)
twist_error = 0.01
phi_error = rotation_deg(m, t + np.radians(twist_error)) - phi

# Anisotropic misfit: reciprocal vectors transform by the inverse transpose
anisotropy = 0.001
deform = turn(t) @ np.diag([m, m + anisotropy])
family_rotation = {}
for g in waves:
    k = np.linalg.inv(deform).T @ g - g
    direction = np.degrees(np.arctan2(g[1], g[0]))
    turned = np.degrees(np.arctan2(k[1], k[0])) - direction
    family_rotation[int(round(direction))] = wrap(turned, 180)
aniso = measured_peak(deform, centre_deg=60.0)
assert abs(aniso[1] - 60 - family_rotation[60]) < 0.02

print("INPUTS: relaxed CoSi2 on Si(111), rough misfit")
print(f"silicon lattice parameter: {a_si:.4f} nm")
print(f"surface translation of Si(111): {a_surf:.4f} nm")
print(f"densest surface row spacing: {d_row:.4f} nm")
print(f"Si {{220}} plane spacing: {d_220:.4f} nm")
print(f"misfit: {100 * misfit:.2f} %")
print(f"twist: {twist_deg:.2f} deg = {t:.6f} rad")
print("MAIN RESULTS")
print(f"sin(twist): {np.sin(t):.6f} (no unit)")
print(f"cos(twist) - m: {np.cos(t) - m:.6f} (no unit)")
print(f"magnification of spacings: {mag:.2f} (no unit)")
print(f"moire translation: {a_surf * mag:.2f} nm")
print(f"moire row spacing: {d_row * mag:.2f} nm")
print(f"{{220}} fringe period: {d_220 * mag:.2f} nm")
print(f"rotation from substrate: {phi:.3f} deg")
print(f"rotation from film: {phi - twist_deg:.3f} deg")
print(f"rotation for misfit +1.2 %: {phi_big:.3f} deg")
print(f"small-angle rotation: {phi_approx:.3f} deg")
print(f"small-quantity translation: {period_approx:.2f} nm")
print(f"untwisted translation: {a_surf * magnification(m, 0.0):.2f} nm")
print(f"angular gain at this twist: {gain:.2f} (no unit)")
print(f"angular gain at zero twist: {-1 / misfit:.2f} (no unit)")
print("EXPLICIT-ATOM TESTS")
print(f"smaller film: row spacing {small[0]:.2f} nm, rotation {small[1]:.3f} deg")
print(f"larger film: row spacing {big[0]:.2f} nm, rotation {big[1]:.3f} deg")
print(f"displaced atoms: largest shift {relaxed[3]:.4f} nm")
print(f"displaced: row spacing {relaxed[0]:.2f} nm, rotation {relaxed[1]:.3f} deg")
print(f"second/first harmonic, displaced atoms: {relaxed[2]:.3f} (no unit)")
for e, angle, length in commensurate:
    print(f"common sites: misfit {100 * e:.3f} %, twist {angle:.3f} deg, "
          f"period {length:.3f} substrate translations")
print("NEGLECTED EFFECTS")
print(f"relaxation {100 * relax_fraction:.0f} %: rotation {phi_partial:.2f} deg")
print(f"rough expansion, film: {alpha_film * 1e6:.1f} 1e-6/K")
print(f"rough expansion, silicon: {alpha_si * 1e6:.1f} 1e-6/K")
print(f"growth above room temperature: {delta_temp:.0f} K")
print(f"misfit frozen at growth: {100 * (m_growth - 1):.3f} %")
print(f"frozen misfit: rotation {phi_growth:.2f} deg")
print(f"frozen misfit: translation {period_growth:.2f} nm")
print(f"misfit anisotropy: {100 * anisotropy:.2f} percentage point")
for direction in sorted(family_rotation):
    print(f"anisotropic, row normal at {direction} deg: "
          f"rotation {family_rotation[direction]:.2f} deg")
print(f"twist error {twist_error:.2f} deg: rotation change {phi_error:.2f} deg")
print(f"coherent film, twist only: translation {period_twist:.1f} nm")
print(f"coherent film, twist only: rotation {phi_twist:.2f} deg")
print("success")
```

Printed output:

```
INPUTS: relaxed CoSi2 on Si(111), rough misfit
silicon lattice parameter: 0.5431 nm
surface translation of Si(111): 0.3840 nm
densest surface row spacing: 0.3326 nm
Si {220} plane spacing: 0.1920 nm
misfit: -1.20 %
twist: 0.10 deg = 0.001745 rad
MAIN RESULTS
sin(twist): 0.001745 (no unit)
cos(twist) - m: 0.011998 (no unit)
magnification of spacings: 81.49 (no unit)
moire translation: 31.29 nm
moire row spacing: 27.10 nm
{220} fringe period: 15.65 nm
rotation from substrate: 8.276 deg
rotation from film: 8.176 deg
rotation for misfit +1.2 %: -8.274 deg
small-angle rotation: 8.275 deg
small-quantity translation: 31.67 nm
untwisted translation: 31.62 nm
angular gain at this twist: 81.64 (no unit)
angular gain at zero twist: 83.33 (no unit)
EXPLICIT-ATOM TESTS
smaller film: row spacing 27.10 nm, rotation 8.276 deg
larger film: row spacing 27.75 nm, rotation -8.274 deg
displaced atoms: largest shift 0.0200 nm
displaced: row spacing 27.10 nm, rotation 8.276 deg
second/first harmonic, displaced atoms: 0.099 (no unit)
common sites: misfit 7.681 %, twist -0.848 deg, period 13.748 substrate translations
common sites: misfit -7.133 %, twist 0.848 deg, period 12.767 substrate translations
NEGLECTED EFFECTS
relaxation 80 %: rotation 10.31 deg
rough expansion, film: 10.0 1e-6/K
rough expansion, silicon: 3.6 1e-6/K
growth above room temperature: 580 K
misfit frozen at growth: -0.834 %
frozen misfit: rotation 11.82 deg
frozen misfit: translation 44.70 nm
misfit anisotropy: 0.10 percentage point
anisotropic, row normal at 0 deg: rotation 8.28 deg
anisotropic, row normal at 60 deg: rotation 6.63 deg
anisotropic, row normal at 120 deg: rotation 10.99 deg
twist error 0.01 deg: rotation change 0.81 deg
coherent film, twist only: translation 220.0 nm
coherent film, twist only: rotation 90.05 deg
success
```
